Detailed balance forbids peaked dwell times in multitrap telegraph noise

Q: I have a telegraph record from a small transistor with a thin SiO2 gate oxide. One current level has few very short dwells, and its histogram peaks at a few milliseconds. Can the shape of a histogram say anything about equilibrium when I cannot see the trap states?

A: It can, if the model is stated first. Let the traps together have finitely many states i, with constant rates q_ij for jumps from i to j. Every state can be reached from every other, and the record is stationary, with probabilities π_i. The current depends on the state alone. A level A is the set of all states with one current value, and B is the set of all other states. A dwell runs from entry into A until the next exit; jumps inside A are invisible.

Let G be the block of the rate matrix inside A. For a ≠ b in A, G_ab = q_ab. The diagonal element is minus the total rate of leaving a, whether to A or to B. With u_a the total rate from a into B, summing a row gives

u = −G1,

where 1 is a column of ones. Let the row vector p(t) hold the probabilities that the dwell still lasts and the trap is in each state of A. It obeys dp/dt = pG, so p(t) = φ exp(Gt), where φ_a is the probability that a dwell starts in a. Multiplying by the exit rates gives the density of dwell times:

f(t) = φ exp(Gt) u.

Q: That formula holds for any such chain. Where does equilibrium enter?

A: Through detailed balance,

π_i q_ij = π_j q_ji for every pair i, j.

The flow into state a from outside is Σ_b π_b q_ba, with b in B. Detailed balance turns each term around:

Σ_b π_b q_ba = π_a Σ_b q_ab = π_a u_a.

Let J = Σ_a π_a u_a be the number of dwells per unit time. Then

φ_a = π_a u_a / J.

Dwells thus begin in each state as often as they end there. Stationarity alone makes only the total entry and exit flows equal.

Q: G is still not symmetric. Why should its exponentials have real rates and positive weights?

A: A change of scale makes it symmetric. Let D be the diagonal matrix of the π_a in A, and define

S = −D^(1/2) G D^(−1/2).

For a ≠ b, S_ab = −√(π_a/π_b) q_ab = −π_a q_ab/√(π_a π_b). The numerator is unchanged when a and b are exchanged, so S is symmetric. For its sign, take any vector x = D^(1/2)z and insert the diagonal elements of G:

xᵀSx = Σ_a π_a u_a z_a² + Σ_(a≠b) π_a q_ab (z_a² − z_a z_b).

Since π_a q_ab is symmetric, averaging the last sum with its copy under a ↔ b gives

xᵀSx = Σ_a π_a u_a z_a² + ½ Σ_(a≠b) π_a q_ab (z_a − z_b)².

This is not negative. If it vanishes, z is constant on each connected part of A and zero wherever an exit exists. Each part has an exit, because B can be reached, so z = 0. All eigenvalues λ_k of S are therefore positive.

Now put g = D^(1/2)u. From G = −D^(−1/2) S D^(1/2) it follows that exp(Gt) = D^(−1/2) exp(−St) D^(1/2). Since φ = uᵀD/J,

f(t) = (1/J) gᵀ exp(−St) g = (1/J) Σ_k (v_k·g)² exp(−λ_k t),

with v_k the orthonormal eigenvectors of S. The same vector g stands on both sides, which is why squares appear. In the usual form,

f(t) = Σ_k w_k λ_k exp(−λ_k t), w_k = (v_k·g)²/(Jλ_k) ≥ 0.

Every dwell ends, so the integral of f is one, and therefore Σ_k w_k = 1. Modes with zero weight drop out.

Q: And the absence of a peak?

A: Differentiate:

f′(t) = −Σ_k w_k λ_k² exp(−λ_k t) < 0.

The density falls from t = 0 onward. There is a second sign that needs no histogram. With τ_k = 1/λ_k, the mean is Σ w_k τ_k and the mean square is 2Σ w_k τ_k². Since Σ w_k τ_k² ≥ (Σ w_k τ_k)²,

variance/mean² = 2Σ w_k τ_k²/(Σ w_k τ_k)² − 1 ≥ 1.

As a numerical test, 60 random seven-state chains with detailed balance were divided into levels. The density from its definition and the sum of squares agreed to a relative difference of 2.4×10⁻¹³ at worst. The smallest variance/mean² was 1.0001.

Q: A peak then breaks detailed balance. You still owe me the cycling.

A: If detailed balance fails, some pair has a net stationary flow, say from i to j. The probability of j is constant, so a net flow must also leave j for some other state. Follow it onward. The number of states is finite, so the path eventually returns to a state already visited, and that closes a loop of net flow.

The converse fails: cycling need not produce a peak. Nor is current through a trap enough. A two-state trap may capture from the channel and emit to the gate, yet its stationary state still satisfies π_0 c = π_1 e, where c and e are the total capture and emission rates. Detailed balance here concerns these totals, not each reservoir separately.

Q: My device may have many such traps, with several combinations giving the same current. Could their overlap make a peak?

A: Not if they are independent two-state traps at constant bias. The joint probability is a product, and each jump changes one trap. Multiplying π_0 c = π_1 e for that trap by the probabilities of the others gives detailed balance for the joint chain, so the theorem applies.

When every jump changes the current, there is a simpler reason. No jumps occur inside a level, G is diagonal, and

f(t) = Σ_a φ_a u_a exp(−u_a t),

which is a positive mixture even without detailed balance. A peak therefore needs a hidden jump inside the level.

Take three traps with equal current steps, capture rates 10, 50 and 200 s⁻¹, and emission rates 40, 5 and 100 s⁻¹. Consider the level with one trap filled. If it is the first, the exit rate is 40 + 50 + 200 = 290 s⁻¹; for the other two it is 215 and 160 s⁻¹. The populations are in the ratio 10/40 : 50/5 : 200/100 = 0.25 : 10 : 2. Multiplying by the exit rates and normalizing gives weights 0.029, 0.846 and 0.126, with time constants 3.45, 4.65 and 6.25 ms.

Q: When does a hidden jump produce a peak?

A: For two states in the level there is a complete criterion. Let k₁₂ and k₂₁ be the hidden rates. Then f′(0) = φGu, or

f′(0) = φ₁[−(k₁₂+u₁)u₁ + k₁₂u₂] + φ₂[k₂₁u₁ − (k₂₁+u₂)u₂].

Collecting the terms with hidden rates gives

f′(0) = (u₂−u₁)(φ₁k₁₂−φ₂k₂₁) − φ₁u₁² − φ₂u₂².

A peak at t > 0 exists if and only if this is positive. The eigenvalues of G are real, because their discriminant is (G₁₁−G₂₂)² + 4k₁₂k₂₁ ≥ 0. Hence f′ is a sum of two real exponentials, or a linear function times one exponential, and has at most one zero. If f starts upward, it must turn, since it tends to zero. If it starts downward, a later peak would need two zeros of f′. If f′(0) = 0, the one zero is already used, and f can only fall.

So, if state 2 has the faster exit, φ₁k₁₂ must exceed φ₂k₂₁ by enough to outweigh the loss terms. Enough dwells must start in the slow-exit state and pass to the fast-exit one, though they need not be the majority. If B is a single state 3, then φ₁/φ₂ = k₃₁/k₃₂, u₁ = k₁₃ and u₂ = k₂₃. The cycle affinity, the logarithm of the product of forward rates over that of backward rates, is

ln[k₁₂k₂₃k₃₁/(k₂₁k₃₂k₁₃)] = ln(φ₁k₁₂/φ₂k₂₁) + ln(u₂/u₁).

A peak requires both logarithms to have the same sign, so the affinity cannot vanish. In 245 random three-state cycles, chosen away from the threshold, the criterion correctly sorted 46 peaked densities from the rest.

Q: I can think of an equilibrium peak. Suppose I keep only dwells that enter from a lower current and leave to a higher one.

A: That selection does break the conclusion, because the theorem pools all dwells of a level. Take four states in a line, L–a–b–R, with every hop at r = 100 s⁻¹. Let a and b share one current, and let L and R have two others. The block G has eigenvalues −r and −3r, so the density of dwells that cross from L to R is proportional to

exp(−rt) − exp(−3rt).

It peaks when exp(2rt) = 3, at t = ln 3/(2r) = 5.49 ms, in full equilibrium. Pooled dwells start equally often in a and b, and both exit at rate r, so their density is r exp(−rt), with mean 10 ms.

Three other cases need care:

- The first dwell after a bias step is not stationary. In the shorter line L–a–b, with the same rates and the trap prepared in b, it peaks at 8.61 ms.
- A histogram per unit of ln t shows t f(t). For one exponential this peaks at t = τ, so that peak says nothing about driving.
- A detector that misses short dwells empties the first part of the histogram and can create a false peak.

Q: Then show me a trap in an oxide that makes a true peak.

A: Consider an electron trap midway in 2 nm of SiO2 at 300 K, where kT = 25.85 meV. N and Ns are its neutral states, relaxed and strained; C and Cs are the charged ones. Electron transfer joins N with Cs and Ns with C. Lattice relaxation takes Cs to C and Ns to N.

For each reservoir, capture has rate ΓF and emission Γ(1−F), where F is the Fermi function at the transfer level. Their ratio is exp[−(E−μ)/kT], as equilibrium with that reservoir requires. The couplings Γ to channel and gate are each 30 s⁻¹ for N–Cs and 300 s⁻¹ for Ns–C. These are round model values at the working bias.

At zero bias the transfer levels lie at +0.25 and −0.15 eV from the common Fermi level. I take 1 V both as the oxide drop and as the Fermi-level difference. The field is then 5 MV/cm, and the levels at mid-oxide fall by 0.5 eV, to −0.25 and −0.65 eV. The channel Fermi level is at 0 and the gate's at −1 eV, so the channel fills the trap and the gate empties it. This ignores band bending: a classical estimate for an n+ gate and channel doping of 10¹⁷ to 3×10¹⁸ cm⁻³ gives a level shift of 0.6 to 0.75 eV, which leaves the peak found below at 3.4 ms. In an inverted channel both levels lie in the silicon gap, so capture there must be phonon-assisted from the band, and ΓF stands only for a rate with the right capture-to-emission ratio.

Relaxation from Cs has a barrier of 0.64 eV and an attempt rate of 10¹³ s⁻¹:

k₁₂ = 10¹³ exp(−0.64/0.02585) ≈ 177 s⁻¹.

The reverse rate, with 0.20 eV more to climb, is 0.077 s⁻¹. For Ns to N the barrier is 0.50 eV and the rate 4.0×10⁴ s⁻¹; its reverse, also 0.20 eV higher, is 17 s⁻¹.

Q: Put those numbers into your criterion.

A: For the charged level, state 1 is Cs and state 2 is C. At 1 V, φ₁ = 0.989, φ₂ = 0.011, u₁ = 30 s⁻¹ and u₂ = 300 s⁻¹. The driving term is

(300 − 30)(0.989×177 − 0.011×0.077) ≈ 4.7×10⁴ s⁻²,

and the loss is 0.989×30² + 0.011×300² ≈ 1.9×10³ s⁻². The density must rise at first. Its time constants are 4.83 and 3.33 ms, with weights 2.87 and −1.87. Setting f′ = 0 gives

t = ln[1.87×4.83²/(2.87×3.33²)]/(1/3.33 − 1/4.83) ≈ 3.4 ms.

The density grows from 33 s⁻¹ at zero to 92 s⁻¹ at this peak, and variance/mean² is 0.59. For comparison, two one-way steps in series at 177 and 300 s⁻¹ would give (177²+300²)/(177+300)² = 0.53. A simulated trajectory with 61,923 charged dwells had a mean of 7.64 ms, against 7.63 ms from the formula.

Q: Is the trap really cycling, or have you merely chosen a peaked function?

A: About 99% of charged dwells start in Cs, but 86% end in C. That mismatch is the net flow. The mean neutral and charged dwells are 33.0 and 7.63 ms, so there are 1/(0.0406 s) = 24.6 charged dwells per second. The net cycling rate is 24.6×(0.989 − 0.143) ≈ 20.8 s⁻¹. The affinity is 15.5 kT, less than the 38.7 kT of a 1 V electron transfer, because each total rate combines both reservoirs.

With the couplings held fixed and the bias set to zero, affinity and net cycling vanish. The charged weights become 0.997 and 0.003, the mean dwell is 546 ms, and the peak is gone. The neutral level gives the warning in the other direction: even at 1 V its weights are 0.994 and 0.006, both positive. It has no peak although the same trap is cycling.

Q: How far would you trust this for a real transistor?

A: The thickness, field and millisecond times are plausible for a thin-oxide device, and the field is below the rough 10 MV/cm scale of SiO2 breakdown. The couplings do not describe an identified defect. They are the weakest assumption, because multiphonon transfer has a barrier that changes with the level energies. If direct emission from Cs to the gate rises from 30 to 157 s⁻¹ with the other couplings fixed, the peak disappears. That is a barrier change of kT ln(157/30) ≈ 43 meV, less than a tenth of the 500 meV level shift. The model shows that a peak is possible, not that a given trap will have one.

Other changes move the peak without removing it here. If the stated couplings belonged to zero bias, a WKB estimate at the trap energy, with a 3.1 eV barrier and an oxide mass of 0.5 electron masses, changes the tunnel factors by 0.59 to 1.74, and the peak moves to 2.3 ms; masses from 0.3 to 0.6 give 2.5 to 2.2 ms. For electrons tunnelling at the channel band edge the channel factor is about 1.7 instead of 0.6, which moves the peak by only 0.03 ms. A shift of the transfer levels by −kT ln 2 with the couplings fixed leaves it at 3.4 ms, only because the Fermi functions are saturated at 1 V. Spin degeneracy entered as a factor 2 on the rates gives 3.3 ms if it doubles capture and 2.0 ms if it doubles emission. At 358 K, with couplings fixed, faster relaxation brings it to 0.35 ms; thermally activated couplings would alter that value.

With 0.01 ms resolution, about 0.2% of neutral and 0.03% of charged dwells are too short to see, so resolution does not explain a peak at 3.4 ms in this example. Comparing the first 1 ms bin with one centred on the peak takes about 2300 charged dwells, or 2300×0.0406 s ≈ 93 s of recording, for an expected difference of five standard deviations. About half of such records reach that value; with 4500 dwells about 98% do. The numerical output gives the remaining values.

Q: What should I conclude from my own histogram?

A: First check that it is plotted per unit time, pools all dwells of the level, comes from a steady bias, and peaks well above your time resolution. If the peak survives and the rates are constant, no network of hidden states with detailed balance can explain it, however many traps you add. Some states are then being traversed in a preferred direction. If there is no peak, look at variance/mean²: under the same conditions, and with few short dwells missed, a value clearly below one also rules out detailed balance. The same form also gives f″(t) = Σ_k w_k λ_k³ exp(−λ_k t) > 0, so a concave shoulder rules it out too, even with no peak and variance/mean² above one. If the density is consistent with a positive sum of exponentials, this histogram leaves the question of equilibrium open.

Computed results

```
random balanced chains: worst relative error 2.4e-13
smallest variance/mean^2 in them: 1.0001
two-state criterion: 46 peaks in 245 driven cycles
three two-state traps, capture (1/s): [10.0, 50.0, 200.0]
three two-state traps, emission (1/s): [40.0, 5.0, 100.0]
  one filled: tau 6.250 ms, weight 0.12586
  one filled: tau 4.651 ms, weight 0.84562
  one filled: tau 3.448 ms, weight 0.02852
linear chain, every hop 100 1/s: mean 10.00 ms
  crossing dwells peak at 5.49 ms
  prepared first dwell peaks at 8.61 ms
oxide 2.0 nm, trap depth 1.0 nm, T 300 K
bias 1.0 V, field 5.0 MV/cm, kT 25.85 meV
zero-bias levels N-Cs, Ns-C: 0.25, -0.15 eV
strain energies Ns, Cs: 0.2, 0.20 eV
barriers Cs->C, Ns->N: 0.64, 0.5 eV
attempt rate 1e+13 1/s
couplings N-Cs channel, gate (1/s): [30. 30.]
couplings Ns-C channel, gate (1/s): [300. 300.]
  1 V rates N->Cs, back: 30, 30 1/s
  1 V rates Ns->C, back: 300, 300 1/s
  1 V rates Cs->C, back: 177.2, 0.07738 1/s
  1 V rates Ns->N, back: 3.984e+04, 17.4 1/s
0 V: affinity 0.000 kT, net cycles 0.000 1/s
  neutral: tau 3831, 0.02472 ms; weights 0.98543, 0.01457
    mean 3775 ms, variance/mean^2 1.0296
  charged: tau 547.6, 4.215 ms; weights 0.99655, 0.00345
    mean 545.7 ms, variance/mean^2 1.0068
1 V: affinity 15.473 kT, net cycles 20.815 1/s
  neutral: tau 33.21, 0.0249 ms; weights 0.99424, 0.00576
    mean 33.01 ms, variance/mean^2 1.0116
  charged: tau 4.83, 3.331 ms; weights 2.86946, -1.86946
    mean 7.631 ms, variance/mean^2 0.5862
bias energy per electron: 38.68 kT
charged, 1 V: entry Cs, C 0.9893, 0.0107
charged, 1 V: exit Cs, C 0.1433, 0.8567
charged, 1 V: peak at 3.377 ms
  density at 0 and peak: 32.89, 91.64 1/s
trajectory: 61923 dwells, mean 7.643 ms
  largest distribution difference 0.00257
0 V charged, log-time histogram peak: 547.6 ms
field factors N-Cs channel, gate: [0.593 1.739]
field factors Ns-C channel, gate: [0.613 1.675]
peak with field factors 2.282 ms
peak with spin shift 3.377 ms
peak at 358 K, couplings fixed: 0.354 ms
direct Cs gate coupling that ends peak: 156.9 1/s
  equivalent barrier change 42.8 meV
shorter than 0.01 ms: neutral 2.20e-03, charged 3.31e-04
dwells for 5 sigma with 1 ms bins: 2287
```
